# Algebraic tails and divergent high moments of Pearson IV implant profiles: a program that tests the result

```python
# Result under test: a Pearson IV density with skewness gamma and kurtosis beta
# has tails |s|^(-p), p = 5 + 3(gamma^2+4)/(2 beta-3 gamma^2-6) > 5.
# Its moment of order n exists only for n < p-1, so orders 0..4 always exist.
# s = (depth - mean range)/sigma; all profile algebra uses sigma = 1.
# centre, width, nu: parameters of the closed density
# K (1+u^2)^(-p/2) exp(-nu arctan u), u = (s-centre)/width.
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import gamma as gamma_distribution

NODES, WEIGHTS = np.polynomial.legendre.leggauss(20)
FAR = math.sinh(150.0)   # numerical stand-in for infinity


def moment(log_density, order, low=-FAR, high=FAR):
    """Integral of s^order * density, by Gauss panels in t, s = sinh(t)."""
    t_low, t_high = np.arcsinh(low), np.arcsinh(high)
    panels = max(4, 2 * math.ceil(t_high - t_low))
    edges = np.linspace(t_low, t_high, panels + 1)
    half = (edges[1:] - edges[:-1])[:, None] / 2
    t = (edges[1:] + edges[:-1])[:, None] / 2 + half * NODES
    s = np.sinh(t)
    log_value = log_density(s) + np.logaddexp(t, -t) - math.log(2)
    if order:
        log_value = log_value + order * np.log(np.abs(s))
    sign = np.sign(s) ** order
    return float(np.sum(half * WEIGHTS * sign * np.exp(log_value)))


def shell_moment(log_density, order, inner, outer):
    """Moment added by inner < |s| < outer, both sides of the profile."""
    return (moment(log_density, order, inner, outer)
            + moment(log_density, order, -outer, -inner))


def tail_power(gamma, beta):
    return 5 + 3 * (gamma**2 + 4) / (2 * beta - 3 * gamma**2 - 6)


def pearson_four(gamma, beta):
    p = tail_power(gamma, beta)
    centre = -gamma * (p - 4) / 4
    width = math.sqrt(p - 3 - gamma**2 * (p - 4)**2 / 16)
    nu = -gamma * (p - 2) * (p - 4) / (4 * width)

    def raw(s):
        u = (s - centre) / width
        return -p / 2 * np.log1p(u * u) - nu * np.arctan(u)

    log_norm = -math.log(moment(raw, 0))
    return p, centre, width, nu, log_norm, lambda s: raw(s) + log_norm


def recursion(gamma, p, highest):
    values = [1.0, 0.0]
    for k in range(2, highest + 1):
        source = gamma * (p - 4) / 2 * values[k-1] + (p - 3) * values[k-2]
        values.append((k - 1) * source / (p - k - 1))
    return values


# Coefficients from the integrated differential equation, solved symbolically.
g, b = sp.symbols("g b", real=True)
c0, c1, c2 = sp.symbols("c0 c1 c2")
solution = sp.solve([1 + 3*c2 + c0, g*(1 + 4*c2) + 2*c1,
                     b*(1 + 5*c2) + 3*(c1*g + c0)],
                    [c0, c1, c2], dict=True)[0]
assert sp.simplify(-1/solution[c2] - 5 - 3*(g**2+4)/(2*b-3*g**2-6)) == 0
coefficients = sp.lambdify((g, b), [solution[c] for c in (c0, c1, c2)])

# Type condition: discriminant against the two derived forms.
rng = np.random.default_rng(4)
type_four_count = 0
for _ in range(3000):
    skew = rng.uniform(-3, 3)
    kurt = 1 + skew**2 + rng.uniform(0.01, 30)
    d0, d1, d2 = coefficients(skew, kurt)
    complex_roots = d1**2 - 4 * d0 * d2 < 0
    excess = 2 * kurt - 3 * skew**2 - 6
    power = tail_power(skew, kurt)
    by_power = excess > 0 and 16*(power-3) > skew**2 * (power-4)**2
    limit = (39*skew**2 + 48 + 6*(skew**2+4)**1.5) / (32 - skew**2)
    assert complex_roots == by_power == (kurt > limit)
    if complex_roots:
        type_four_count += 1
        assert power > 5
assert 300 < type_four_count < 2900

# Closed density against the differential equation, and its four moments.
for skew, kurt in ((0.5, 4.25), (-1.0, 5.5), (0.0, 5.0)):
    p, centre, width, nu, log_norm, log_f = pearson_four(skew, kurt)
    d0, d1, d2 = coefficients(skew, kurt)

    def slope(t, y):
        s = math.sinh(t)
        return [(s - d1) / (d0 + d1*s + d2*s*s) * math.cosh(t)]

    ends = []
    for t_end in (16.0, -16.0):
        run = solve_ivp(slope, (0, t_end), [0.0], method="DOP853",
                        rtol=1e-11, atol=1e-11, t_eval=[t_end/8, t_end/2, t_end])
        assert run.success
        expected = log_f(np.sinh(run.t)) - log_f(0.0)
        assert np.max(np.abs(run.y[0] - expected)) < 1e-6
        ends.append(run.y[0, -1])
    # Finite distance leaves a correction of order 1e-5 in the tail ratio.
    assert abs(ends[0] - ends[1] + math.pi * nu) < 1e-4
    found = [moment(log_f, n) for n in range(5)]
    assert np.allclose(found, [1, 0, 1, skew, kurt], rtol=1e-8, atol=1e-8)

# Example inputs: mean and width are rough values for 100 keV arsenic in silicon.
# Skewness and kurtosis are chosen to make the profile type IV; random collisions
# in amorphous silicon give a kurtosis near 2.85, below the type IV threshold.
mean_nm, sigma_nm, skew, kurt = 70.0, 25.0, 0.5, 4.25
dose_cm2, energy_kev, wafer_um = 1e14, 100.0, 775.0
p, centre, width, nu, log_norm, log_f = pearson_four(skew, kurt)
first_divergent = math.ceil(p - 1)
last_finite = first_divergent - 1
formal = recursion(skew, p, first_divergent)
for order in range(last_finite + 1):
    assert math.isclose(moment(log_f, order), formal[order],
                        rel_tol=1e-7, abs_tol=1e-7)
# The cut-off moment also holds a constant: the finite part left after the power
# terms in the cut-off are subtracted. It cancels in shells, so their ratio
# gives the growth power directly.
shell_a = shell_moment(log_f, first_divergent, 1e8, 1e9)
shell_b = shell_moment(log_f, first_divergent, 1e9, 1e10)
growth = math.log10(shell_b / shell_a)
assert abs(growth - (first_divergent + 1 - p)) < 1e-5
assert first_divergent % 2 == 0
assert formal[first_divergent] < 0 < moment(log_f, first_divergent, -1e8, 1e8)

# Borderline order p-1: each decade of cut-off adds the same amount.
border_kurt = (3 * (skew**2 + 4) / 8 + 3 * skew**2 + 6) / 2
q, _, border_width, border_nu, border_norm, border_f = pearson_four(skew, border_kurt)
assert abs(q - 13) < 1e-12
added = shell_moment(border_f, 12, 1e7, 1e8)
tail_sum = 2 * math.exp(border_norm + q * math.log(border_width)) \
    * math.cosh(border_nu * math.pi / 2)
assert math.isclose(added, tail_sum * math.log(10), rel_tol=1e-5)

# Control 1: without the quadratic term the tail is exponential.
gamma_kurt = 3 + 1.5 * skew**2
d0, d1, d2 = coefficients(skew, gamma_kurt)
assert abs(d2) < 1e-14
shape, scale = 4 / skew**2, skew / 2
for s in (1.0, 10.0, 40.0):
    step = 1e-4
    measured = (gamma_distribution.logpdf(s + step + 2/skew, shape, scale=scale)
                - gamma_distribution.logpdf(s - step + 2/skew, shape, scale=scale)) / (2*step)
    assert abs(measured - (s - d1) / (d0 + d1*s)) < 1e-6
gamma_moments = [1.0, 0.0]
for k in range(2, 13):
    gamma_moments.append((k-1) * (skew/2*gamma_moments[-1] + gamma_moments[-2]))
gamma_twelfth = quad(lambda y: (y - 2/skew)**12
                     * gamma_distribution.pdf(y, shape, scale=scale),
                     0, 40, limit=300, epsabs=0, epsrel=1e-10)[0]
assert math.isclose(gamma_twelfth, gamma_moments[12], rel_tol=1e-8)

# Control 2: two Gaussians with the same four moments.
split_var = brentq(lambda v: skew**2/v - 2*v*v - (kurt - 3), 0.05, 0.99)
split_skew = skew / split_var**1.5
minor = (1 - split_skew / math.sqrt(split_skew**2 + 4)) / 2
minor_at = math.sqrt(split_var * (1 - minor) / minor)
major_at = -math.sqrt(split_var * minor / (1 - minor))
common_var = 1 - split_var


def log_mixture(s):
    return np.logaddexp(math.log(minor) - (s-minor_at)**2/(2*common_var),
                        math.log(1-minor) - (s-major_at)**2/(2*common_var)) \
        - 0.5 * math.log(2 * math.pi * common_var)


assert np.allclose([moment(log_mixture, n) for n in range(5)],
                   [1, 0, 1, skew, kurt], rtol=1e-8, atol=1e-8)
mixture_twelfth = moment(log_mixture, 12)
assert math.isclose(mixture_twelfth, moment(log_mixture, 12, -60, 60), rel_tol=1e-8)

# Local power -d ln f / d ln s, checked by finite differences.
mode = -skew * (1 - 4/p) / 2


def local_power(s):
    return p * s * (s - mode) / ((s - centre)**2 + width**2)


for s in (2.0, 8.0, 50.0):
    h = 1e-4
    difference = -(log_f(s*math.exp(h)) - log_f(s*math.exp(-h))) / (2*h)
    assert abs(difference - local_power(s)) < 1e-5


def scaled(depth_nm):
    return (depth_nm - mean_nm) / sigma_nm


def concentration(depth_nm):
    return dose_cm2 * math.exp(log_f(scaled(depth_nm))) / (sigma_nm * 1e-7)


onset_nm = mean_nm + sigma_nm * brentq(lambda s: local_power(s) - 0.9*p, 3, 1000)
low_level = 1e15
low_nm = brentq(lambda x: math.log(concentration(x)/low_level), 100, 2000)

# Lindhard-Scharff electronic stopping, atomic units: force = friction * speed.
bohr_nm = const.physical_constants["atomic unit of length"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
ion_mass = 74.92 * const.atomic_mass / const.m_e
energy_au = energy_kev * 1e3 / hartree_ev
silicon_cm3 = 5.0e22
density_au = silicon_cm3 * (bohr_nm * 1e-7)**3
z_ion, z_si = 33, 14
friction = 8*math.pi*density_au*z_ion**(7/6)*z_si / (z_ion**(2/3)+z_si**(2/3))**1.5
speed = math.sqrt(2 * energy_au / ion_mass)
range_au = ion_mass * speed / friction
range_check = quad(lambda e: 1/(friction*math.sqrt(2*e/ion_mass)), 0, energy_au)[0]
assert math.isclose(range_au, range_check, rel_tol=1e-7)
limit_nm = range_au * bohr_nm
surface, back = scaled(0), scaled(wafer_um * 1e3)
outside = moment(log_f, 0, -FAR, surface)
beyond = [dose_cm2 * moment(log_f, 0, scaled(m*limit_nm), FAR) for m in (1, 2)]
share_four = moment(log_f, 4, scaled(limit_nm), FAR) / kurt
share_last = moment(log_f, last_finite, back, FAR) / formal[last_finite]
cut_moments = [moment(log_f, first_divergent, surface, scaled(x))
               for x in (limit_nm, 1e4, wafer_um*1e3)]
assert cut_moments[0] < cut_moments[1] < cut_moments[2]

# Assumed channelled part, diffusion and sputtering for size estimates.
channel_share, channel_nm, compare_nm = 0.02, 30.0, 300.0


def channelled(x):
    return channel_share*dose_cm2/(channel_nm*1e-7)*math.exp(-(x-mean_nm)/channel_nm)


cross_nm = brentq(lambda x: math.log(concentration(x)/channelled(x)), 350, 900)
diffusivity, anneal_s, sputter_yield = 1e-15, 10.0, 3.0
diffusion_nm = math.sqrt(2 * diffusivity * anneal_s) * 1e7
widening = math.sqrt(1 + (diffusion_nm/sigma_nm)**2) - 1
sputter_nm = sputter_yield * dose_cm2 / silicon_cm3 * 1e7


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("ion energy", energy_kev, "keV")
show("mean range Rp", mean_nm, "nm")
show("standard deviation sigma", sigma_nm, "nm")
show("skewness", skew)
show("kurtosis", kurt)
show("dose", dose_cm2, "cm^-2")
show("type IV kurtosis threshold",
     (39*skew**2+48+6*(skew**2+4)**1.5)/(32-skew**2))
show("D", 2*kurt-3*skew**2-6)
show("tail power p", p)
show("moment limit p-1", p-1)
show("p at kurtosis 4.15", tail_power(skew, 4.15))
show("p at kurtosis 4.35", tail_power(skew, 4.35))
show("centre s0", centre*sigma_nm, "nm")
show("width w", width*sigma_nm, "nm")
show("nu", nu)
show("normalization K", math.exp(log_norm)/sigma_nm, "nm^-1")
show("limiting deep/shallow tail ratio", math.exp(-math.pi*nu), "", 4)
show("last finite order", last_finite)
show("its moment / sigma^order", formal[last_finite])
show("its share beyond wafer back", 100*share_last, "%", 3)
show("first divergent integer order", first_divergent)
show("false recursion value / sigma^12", formal[first_divergent])
show("measured growth power, distant decades", growth)
show("M12/sigma^12 cut at range estimate", cut_moments[0], "", 4)
show("M12/sigma^12 cut at 10 um", cut_moments[1], "", 4)
show("M12/sigma^12 cut at wafer back", cut_moments[2], "", 4)
show("wafer thickness", wafer_um, "um")
show("gamma control kurtosis", gamma_kurt)
show("gamma control M12/sigma^12", gamma_twelfth)
show("gamma control decay length", scale*sigma_nm, "nm")
show("mixture minor share", 100*minor, "%", 3)
show("mixture component centre separation", (minor_at-major_at)*sigma_nm, "nm", 4)
show("mixture M12/sigma^12", mixture_twelfth)
show("depth where local power is 0.9 p", onset_nm, "nm", 4)
show("concentration there", concentration(onset_nm), "cm^-3", 3)
show("depth at 1e15 cm^-3", low_nm, "nm", 4)
show("local power there", local_power(scaled(low_nm)), "", 4)
show("fit outside surface", 100*outside, "%", 3)
show("electronic-only range estimate", limit_nm, "nm", 3)
show("fit dose beyond estimate", beyond[0], "cm^-2", 3)
show("fit dose beyond twice estimate", beyond[1], "cm^-2", 3)
show("fourth-moment share beyond estimate", 100*share_four, "%", 3)
show("assumed channelled share", 100*channel_share, "%")
show("assumed channel decay length", channel_nm, "nm")
show("Pearson concentration at 300 nm", concentration(compare_nm), "cm^-3", 3)
show("channelled concentration at 300 nm", channelled(compare_nm), "cm^-3", 3)
show("Pearson exceeds channelled beyond", cross_nm, "nm", 4)
show("assumed anneal diffusivity", diffusivity, "cm^2/s")
show("assumed anneal time", anneal_s, "s")
show("anneal diffusion length", diffusion_nm, "nm", 3)
show("sigma increase by anneal", 100*widening, "%", 3)
show("assumed sputter yield", sputter_yield, "atoms/ion")
show("sputtered thickness", sputter_nm, "nm", 3)
print("OK")
```

It prints:

```
ion energy: 100 keV
mean range Rp: 70 nm
standard deviation sigma: 25 nm
skewness: 0.5
kurtosis: 4.25
dose: 1e+14 cm^-2
type IV kurtosis threshold: 3.4746
D: 1.75
tail power p: 12.286
moment limit p-1: 11.286
p at kurtosis 4.15: 13.226
p at kurtosis 4.35: 11.538
centre s0: -25.893 nm
width w: 71.646 nm
nu: -3.7173
normalization K: 0.01004 nm^-1
limiting deep/shallow tail ratio: 1.18e+05
last finite order: 11
its moment / sigma^order: 4.5096e+07
its share beyond wafer back: 14.4 %
first divergent integer order: 12
false recursion value / sigma^12: -1.5115e+09
measured growth power, distant decades: 0.71429
M12/sigma^12 cut at range estimate: 6.01e+07
M12/sigma^12 cut at 10 um: 2.61e+09
M12/sigma^12 cut at wafer back: 7.944e+10
wafer thickness: 775 um
gamma control kurtosis: 3.375
gamma control M12/sigma^12: 1.2066e+05
gamma control decay length: 6.25 nm
mixture minor share: 2.51 %
mixture component centre separation: 69.57 nm
mixture M12/sigma^12: 2.1611e+05
depth where local power is 0.9 p: 593.7 nm
concentration there: 2.59e+10 cm^-3
depth at 1e15 cm^-3: 252.9 nm
local power there: 8.629
fit outside surface: 0.156 %
electronic-only range estimate: 703 nm
fit dose beyond estimate: 1.9e+04 cm^-2
fit dose beyond twice estimate: 6.67 cm^-2
fourth-moment share beyond estimate: 0.00297 %
assumed channelled share: 2 %
assumed channel decay length: 30 nm
Pearson concentration at 300 nm: 1.27e+14 cm^-3
channelled concentration at 300 nm: 3.12e+14 cm^-3
Pearson exceeds channelled beyond: 560 nm
assumed anneal diffusivity: 1e-15 cm^2/s
assumed anneal time: 10 s
anneal diffusion length: 1.41 nm
sigma increase by anneal: 0.16 %
assumed sputter yield: 3 atoms/ion
sputtered thickness: 0.06 nm
OK
```
